Spherical-harmonic Boltzmann transport on total-energy shells: conservation and high-energy tails

**Result**

Electrons in an isotropic band ε(p) move along x in a prescribed steady potential energy U(x). Atomic units are used in the algebra. Let p be the momentum magnitude, v = dε/dp the speed, μ = pₓ/p, G = −dU/dx the force, and H = ε + U(x) the total energy. Expand the distribution as

f(x,H,μ) = Σ_l f_l(x,H) P_l(μ).

The steady Boltzmann equation then becomes, for each l and at fixed H,

v { l/(2l−1) p^(l−1) ∂ₓ[p^(1−l) f_(l−1)] + (l+1)/(2l+3) p^(−l−2) ∂ₓ[p^(l+2) f_(l+1)] } = C_l. (1)

There is no energy derivative: the field enters through p(x,H), and collisions alone connect different shells. Setting f_(L+1) = 0 closes the system at order L. Particle conservation follows from l = 0 and holds at every L, so a constant current says nothing about the accuracy of the high-energy tail. The tail must be tested separately against L, the energy step and the upper cutoff.

**From phase space to energy shells**

In the variables x and **p** the equation is vμ ∂ₓf + G ∂f/∂pₓ = C[f]. The left side is the rate of change of f along a collisionless orbit, on which dx/dt = vμ and dpₓ/dt = G. On this orbit H is constant, because dε/dt = vμG and dU/dt = −Gvμ. Since dp/dt = μG,

dμ/dt = G/p − (pₓ/p²)μG = G(1−μ²)/p.

The equation in the new variables is therefore

vμ ∂ₓf + G(1−μ²)/p ∂f/∂μ = C[f]. (2)

Two Legendre identities are needed:

μP_m = [(m+1)P_(m+1) + mP_(m−1)]/(2m+1),

(1−μ²)P_m′ = m(m+1)/(2m+1) [P_(m−1) − P_(m+1)].

Only m = l−1 and m = l+1 contribute to the coefficient of P_l. Collecting them gives

v[ l/(2l−1) ∂ₓf_(l−1) + (l+1)/(2l+3) ∂ₓf_(l+1) ]
+ (G/p)[ (l+1)(l+2)/(2l+3) f_(l+1) − l(l−1)/(2l−1) f_(l−1) ] = C_l.

At fixed H, ∂ₓε = G, so ∂ₓp = G/v. Hence, for any power s,

p^(−s) ∂ₓ(p^s f) = ∂ₓf + sG/(pv) f.

The choices s = l+2 for f_(l+1) and s = 1−l for f_(l−1) absorb both force terms and give (1).

**Current and stability**

The density of states per spin is g = p²/(2π²v). For l = 0, multiply (1) by g:

∂ₓ[p²f₁/(6π²)] = gC₀. (3)

The bracket is the current per unit energy and spin, since the angular average of vμf is vf₁/3. Integrate over H. At the lower limit ε = 0 the bracket vanishes, so the moving limit adds nothing. Scattering moves particles between energies without creating them, so ∫gC₀dH = 0 and the total current is constant in x.

A second property guides the discretization. Multiply (1) by p²/[v(2l+1)]. For a neighbouring pair of orders h−1 and h, put c_h = h/[(2h−1)(2h+1)]. The two streaming terms become

equation h−1: c_h p^(1−h) ∂ₓ(p^(h+1) f_h),
equation h: c_h p^(h+1) ∂ₓ(p^(1−h) f_(h−1)).

Multiplying the first by f_(h−1), the second by f_h, and adding gives c_h ∂ₓ(p²f_(h−1)f_h), which is a boundary term after integration. Streaming is thus skew-adjoint, and it stays so with an extra weight exp(H/T), which is constant on a shell. Here T denotes the thermal energy k_BT.

**Collisions**

The electrons are nondegenerate and the phonons stay in equilibrium, with occupation N = 1/[exp(ω/T)−1]. A transition from ε to ε′ = ε−ω carries the factor N+1, and one to ε′ = ε+ω carries N. Let S_l be the lth angular moment of the golden-rule strength. A rotationally invariant kernel does not mix different l, so

C_l(ε) = Σ [ S_l(ε′→ε) g(ε′) f_l(ε′) − S₀(ε→ε′) g(ε′) f_l(ε) ], (4)

where the sum runs over the allowed ε′. The loss contains S₀ for every l because the departure rate does not depend on direction.

For a polar phonon the squared matrix element, with unit Bloch overlap, is 2πωκ/(Vq²), where κ = 1/ε_∞ − 1/ε_s and V is the volume. Write

q² = p² + p′² − 2pp′μ = 2pp′(z−μ), z = (p²+p′²)/(2pp′),

where μ is now the cosine of the scattering angle. Since ½∫P_l(μ)/(z−μ)dμ over −1 to 1 is the Legendre function of the second kind Q_l(z), the golden-rule factor 2π gives

S_l = 4π²ωκ Q_l(z)/(2pp′) × (N+1 or N). (5)

As a check on factors, take l = 0 and a parabolic band, where g(ε′) = mp′/(2π²) and Q₀ = ½ln[(z+1)/(z−1)] = ln[(p+p′)/|p−p′|]. The departure rate is S₀g(ε′) = ωκ(m/p) ln[(p+p′)/|p−p′|] times N+1 or N, which is the usual Fröhlich rate. A nonpolar coupling independent of angle has S_l = 0 for l ≥ 1: every order has a loss term, but only l = 0 has a gain, so the anisotropic orders are simply damped.

In Σ gC₀ the gain of each transition cancels its loss. In equilibrium (N+1)exp(−ω/T) = N, so emission and absorption between two levels balance and f₀ = exp(−H/T) makes C₀ vanish. This function is constant on a shell, so it also satisfies the streaming part.

Collisions are dissipative in the weight exp(H/T). Let φ = f_l exp(H/T), and let a and b be two levels joined by a phonon. With s_l = g_a g_b S_l(a→b)exp(−H_a/T), which detailed balance makes symmetric in a and b, the pair contributes to −Σ g exp(H/T) f_l C_l the amount

s₀(φ_a²+φ_b²) − 2s_lφ_aφ_b ≥ s₀(|φ_a|−|φ_b|)² ≥ 0,

because |P_l| ≤ 1 implies |s_l| ≤ s₀. A discretization that keeps the skew form of streaming and the pairing of transitions inherits this bound. The bound does not guarantee that f₀ is positive or that the tail has converged.

**Equipotential mesh**

Suppose that G > 0. Choose an energy step Δ that divides every phonon energy, and place nodes where U(x_i) = −iΔ, taking U = 0 at the entrance. At fixed H, one spatial step then raises ε by Δ. Put even orders at the nodes, with ε = (k+½)Δ, and odd orders halfway in potential between nodes, with ε = kΔ and k ≥ 1. All nodes have the same kinetic-energy grid and hence the same collision matrices. Field variation enters through the lengths d_i = x_(i+1)−x_i alone.

Let e_i collect the even orders at node i and o_i the odd orders between nodes i and i+1. Matrices R₊ and R₋ connect a node to the odd unknowns on its right and left. Their entries are c_h p_(h−1)^(1−h) p_h^(h+1), each momentum being taken where that order is stored. With w_i = (d_(i−1)+d_i)/2, and with A and B the weighted loss-minus-gain matrices for even and odd orders,

R₊o_i − R₋o_(i−1) + w_iAe_i = 0,
R₋ᵀe_(i+1) − R₊ᵀe_i + d_iBo_i = 0. (6)

The transposes reproduce the skew form. In the l = 0 rows both R₊ and R₋ contain p²/3 at the odd point. Summing those rows over energy makes the collision term vanish and leaves equal currents on the two sides of the node.

Two edges need a rule. Near p = 0 a smooth distribution has f_l ∝ p^l, so p^(1−l)f_(l−1) is nearly constant there. For even l ≥ 2 the coupling to l−1 is therefore dropped in the lowest cell, together with its transpose. This is an approximation, to be judged by refining Δ. At the upper cutoff the streaming flux is set to zero, and transitions across the cutoff are removed from both gain and loss.

The second line of (6) gives

o_i = B⁻¹(R₊ᵀe_i − R₋ᵀe_(i+1))/d_i.

Inserting this in the first line leaves a block-tridiagonal system for the e_i, solved by block elimination. In a uniform field all e_i and d_i are equal, and the system reduces to

[(R₊−R₋)B⁻¹(R₊−R₋)ᵀ/d + dA]e = 0, (7)

a null-vector problem closed by normalizing the density.

**The tail in the lowest-order limit**

For L = 1 and a uniform field, ∂ₓ at fixed H is G d/dε. Suppose that f varies little over one phonon energy and that ε ≫ ω. Then C₁ ≈ −νf₁, with ν the momentum-relaxation rate, and the l = 1 equation gives f₁ = −(vG/ν)df₀/dε. Let λ be the net rate of energy loss to phonons. If f₀ also varies little over the thermal energy T, the random spread of energy gains and losses can be neglected beside the mean loss, and gC₀ ≈ d(gλf₀)/dε. Equation (3), with p² = 2π²vg, becomes

d/dε[ −gG²v²/(3ν) df₀/dε ] = d/dε[gλf₀].

With no net flow in energy, one integration gives

df₀/dε = −f₀/T_tail, T_tail = G²v²/(3νλ). (8)

This holds only where T_tail is much larger than both T and ω. At weak field the neglected spread matters, and it restores the lattice temperature.

In a parabolic band v² ∝ ε. For nonpolar scattering ν and λ both grow as √ε, so T_tail tends to a constant and the tail is exponential. For polar scattering alone, (5) at z → 1 gives ν ∝ ε^(−1/2), since Q₀−Q₁ → 1, and λ ∝ ε^(−1/2) ln ε. Then T_tail ∝ ε²/ln ε, the integral of 1/T_tail converges, and f₀ tends to a nonzero constant. Within this limit no normalizable steady state exists. The parabolic example below therefore needs the nonpolar mode.

**Uniform field: convergence of the tail**

The parameters are model inputs chosen to resemble β-Ga₂O₃ at 300 K, not measured data: mass 0.28 electron masses, ε_∞ = 3.6, ε_s = 10.2, and one effective polar phonon of 44 meV. A 66 meV nonpolar mode stands in for other high-energy scattering. Its rate is a model choice: 10¹⁴ s⁻¹ × √(ε′/1 eV), times N or N+1. The field is 0.3 MV/cm, Δ = 11 meV and the cutoff is 3.30 eV. Solving (7) gives the drift velocity, the mean kinetic energy and the fraction of electrons above 0.99 eV:

L = 1: 1.66×10⁷ cm/s, 0.146 eV, 0.0069
L = 3: 1.58×10⁷ cm/s, 0.167 eV, 0.0151
L = 5: 1.58×10⁷ cm/s, 0.167 eV, 0.0150
L = 7: 1.58×10⁷ cm/s, 0.167 eV, 0.0150

The lowest order misses the velocity by 5% but finds less than half of the tail. A good velocity is thus no evidence for a good tail.

An independent solution followed 10,000 electrons by Monte Carlo, with exponentially distributed free flights, polar scattering angles drawn from the 1/q² law and isotropic nonpolar scattering. After 350 flights per electron were discarded, 1000 were averaged. It gave 1.56×10⁷ cm/s, 0.166 eV and 0.0148. The L = 7 values differ from these by 1.1%, 0.3% and 1.5%. The comparison tests the expansion and the grid, not the scattering model, which both methods share.

At L = 3, steps of 22, 11 and 5.5 meV give tail fractions of 0.0154, 0.0151 and 0.0150. The second change is about a third of the first. The velocity also depends on the step: at L = 7, steps of 22, 11, 5.5 and 2.75 meV give 1.62, 1.58, 1.56 and 1.56×10⁷ cm/s. The L = 7 velocity at 11 meV is thus about 1% high, which accounts for its difference from Monte Carlo.

The cutoff matters most far up the tail. Lowering it from 3.30 to 2.64 eV at L = 3 changes the fraction above 0.99 eV by 1.4%, but the fraction above 1.98 eV by 19%. The size of this error can be estimated. At L = 3 the two fractions are 0.01506 and 0.00115, so the tail falls by a factor e over about

0.99 eV / ln(0.01506/0.00115) = 0.385 eV.

If it continued exponentially, a cutoff E_c would remove a share exp[−(E_c−E)/0.385 eV] of the electrons above E. For E_c = 2.64 eV this is 1.4% at E = 0.99 eV and 18% at 1.98 eV; for E_c = 3.30 eV it is about 0.2% and 3%. Going from the higher cutoff to the lower should therefore cost 1.1% and 15%, somewhat less than the 1.4% and 19% found. The estimate gives the size of the error, not its exact value. The fraction above 1.98 eV agrees between L = 5 and L = 7 to better than 0.1%, yet at L = 3 it is still about 5% below its value for a cutoff of 6.6 eV (0.00115 against 0.00122). The 3% estimated above is too low, because the decay length grows with energy. Agreement in L shows convergence to the solution of the truncated-energy problem.

**A field spike: conservation and memory**

Now let the field in a 60 nm structure be

F(x) = 0.1 + 0.9 exp[−(x−25 nm)²/(2×(4 nm)²)] MV/cm.

The potential drop is 0.01×60 + 0.09×4×√(2π) = 1.50 eV, with the factors in eV/nm and nm. Both contacts fix the same Maxwellian f₀ and set the higher even orders to zero. The mesh ends at the last whole energy step before 60 nm, and the cutoff is 2.20 eV.

With L = 3 and Δ = 11 meV, the current varies along x by 2×10⁻¹³ of its mean, which is rounding error. To separate conservation from accuracy, the cutoff was lowered to 0.66 eV with L = 1 and Δ = 22 meV. The current remained constant to 2×10⁻¹⁴, but the highest mean energy fell from 0.42 to 0.39 eV. When loss across this low cutoff was kept without the matching gain, the current varied by 18%. Paired transitions secure continuity; they do not replace the missing states.

At x = 33 nm and Δ = 22 meV, L = 1, 3, 5 and 7 give mean energies of 0.337, 0.324, 0.328 and 0.328 eV. The fractions above 0.99 eV are 0.0135, 0.0183, 0.0185 and 0.0184. The best energy profile combines the L = 3 result at 11 meV with the difference between L = 7 and L = 3 at 22 meV, which assumes that order and grid errors add.

A Monte Carlo calculation of the same structure injected a thermal flux at the left and replaced each electron that left. Between 15 and 48 nm, away from the differing contact conditions, the two energy profiles differ by 1.3% on average and by 2.8% at most.

The points x = 17 and 33 nm lie symmetrically about the spike and have the same field, 0.222 MV/cm. Their mean energies are 0.059 and 0.32 eV, while a uniform field of that strength gives 0.085 eV. Most electrons at the first point arrive from a weaker field, and most at the second from a stronger one. The highest mean energy, 0.41 eV, lies near 29.5 nm, about 4.5 nm (45 Å) beyond the field maximum. In this structure no function of the local field can give the mean energy.

**Limits for a real device**

The tail depends strongly on the assumed parabolic band. In the uniform-field case, replace it by ε(1+αε) = p²/2m with the two-band estimate α = (1−0.28)²/(4.8 eV) = 0.108 eV⁻¹, where 4.8 eV is the rough gap. The squared matrix elements are kept, so the nonpolar rate follows the new density of states instead of √ε′. At L = 3 the velocity falls by 6%, the mean energy by 21% and the fraction above 0.99 eV by 86%. This α is itself rough; with α = 0.21 eV⁻¹ the three quantities fall by about 10%, 30% and 98%. The numerically converged tail is therefore not a prediction for Ga₂O₃. Raising the lattice temperature to 450 K, with the parabolic band kept, lowers the three quantities by 24%, 12% and 54%. The semiclassical picture is itself marginal: the total scattering rate at the bulk mean energy corresponds to a broadening of 0.17 eV, as large as that energy. The reduced wavelength there is 0.9 nm, against a spike width parameter of 4 nm. The spike is prescribed, not derived from a structure: in a uniform dielectric and one dimension it would need fixed charge of up to ±8×10¹⁸ cm⁻³ on its flanks, whose scattering is not included. For an assumed density of 10¹⁷ cm⁻³, uncompensated charge across the spike would change the field by about 0.018 MV/cm, small beside the peak but 18% of the background, so a device calculation needs Poisson's equation. At that density and in the uniform field of 0.3 MV/cm, suppose that all the power drawn from the field goes into polar phonons, spread evenly over wave numbers up to 2p, with p taken at the mean energy. A phonon lifetime of 1 ps would then add about 0.06 to the thermal polar occupation of 0.22. This average is not an upper bound: the 1/q² coupling favours small wave numbers, where the added occupation can exceed the thermal one. Equilibrium phonons are therefore an assumption at this density, not a result. Degeneracy is weak, with a density 0.027 of the effective density of states. Acoustic scattering, for a rough deformation potential of 7 eV and elastic modulus of 270 GPa, adds 1.4% to the total rate at 1 eV and, being isotropic, 2.4% to the momentum-relaxation rate. Upper valleys, roughly 2.4 eV above the band minimum, concern about 4×10⁻⁴ of the bulk electrons in the parabolic model. Interband tunnelling at 1 MV/cm is negligible, with a triangular-barrier exponent of about 380.
